**Bright-exciton degeneracy in C3v and its splitting in C2v**

The program tests that a threefold axis forbids the coupling between the bright heavy-hole exciton states M = +1 and M = −1, while a twofold axis allows it. It averages a random Hamiltonian over each symmetry group and asserts the level multiplicities 2,2 for C3v, 2,1,1 for D2d and 1,1,1,1 for C2v. The long-range exchange tensor J is computed in real space and asserted to agree with an integral over wave vectors and, for the stretched dot, with a trace rule. All eight electron–hole spin states are then diagonalized and compared, within five per cent, with E_x − E_y = J'_xx(1+t)² − J'_yy(1−t)². Here J' is J plus three quarters of the short-range exchange S, and t = B/(√3 D), with B the heavy–light hole coupling and D the heavy–light splitting (Δ in the text). The output shows no splitting for the triangular (111) dot, −31.8 µeV for a stretched C2v dot and 24.1 µeV for a round C2v dot with hole mixing. It also gives estimates of what spoils the ideal (111) case: 6.4 µeV for a 1% stretch and about 11 µeV for random alloying.

## Numerical check

```python
"""Bright heavy-hole exciton doublet: degenerate in C3v, free to split in C2v.

Result under test: for total projections M=+1,-1 a threefold axis forbids the
coupling H(+1,-1), a twofold axis allows it.  In a C2v dot, to leading order,
  E_x - E_y = Jx*(1+t)^2 - Jy*(1-t)^2,   t = B/(sqrt(3)*D),
Jx, Jy : long-range exchange for x, y dipoles plus 3/4 of short-range S
B      : heavy-light hole coupling allowed by C2v;  D : heavy-light splitting
b      : cubic exchange b*sum_c s_c J_c^3 over the cubic crystal axes c
F      : electron envelope times hole envelope, a sum of Gaussians
Internal units: eV and nm.  Material parameters are rough values.
D is set to 30 meV; in a fully strained InGaAs/GaAs film with indium fraction
0.5, strain alone gives about 150 meV.  At fixed B, splittings caused by hole
mixing are then about five times smaller than those printed here.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfcx

# ---------- spin space: electron 1/2 (first factor) and hole 3/2 ----------
def spin(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])

s_e = np.array([np.kron(a, np.eye(4)) for a in spin(0.5)])
j_h = np.array([np.kron(np.eye(2), a) for a in spin(1.5)])
total = s_e + j_h
BRIGHT, DARK = [4, 3], [0, 7]          # M = +1,-1 and M = +2,-2
HEAVY = BRIGHT + DARK

def cyclic(n):
    return [expm(-2j * np.pi * k / n * total[2]) for k in range(n)]

# A mirror is inversion times a half turn; inversion drops out of U H U^+.
mirror = expm(-1j * np.pi * total[1])

def with_mirror(group):
    return group + [g @ mirror for g in group]

def average(h, group, time_reversal=False):
    h = sum(g @ h @ g.conj().T for g in group) / len(group)
    if time_reversal:
        h = (h + mirror @ h.conj() @ mirror.conj().T) / 2
    return h

def multiplicities(h):
    e = np.linalg.eigvalsh(h)
    cuts = np.flatnonzero(np.diff(e) > 1e-9) + 1
    return sorted([len(part) for part in np.split(e, cuts)], reverse=True)

rng = np.random.default_rng(5)
rand = rng.normal(size=(8, 8)) + 1j * rng.normal(size=(8, 8))
rand = rand + rand.conj().T
hh = np.ix_(HEAVY, HEAVY)
c3v, c2v, d2d = (with_mirror(cyclic(n)) for n in (3, 2, 4))
# D2d acts on spins as the group with a quarter turn (inversion drops out).

coupling = []
for n in range(1, 7):
    coupling.append(abs(average(rand, cyclic(n))[BRIGHT[0], BRIGHT[1]]))
    assert (coupling[-1] > 1e-3) == (n in (1, 2))
    assert coupling[-1] > 1e-3 or coupling[-1] < 1e-12

pattern = {
    "C3v": multiplicities(average(rand, c3v)[hh]),
    "C2v with time reversal": multiplicities(average(rand, c2v, True)[hh]),
    "D2d": multiplicities(average(rand, d2d)[hh]),
    "C3, no time reversal": multiplicities(average(rand, cyclic(3))[hh]),
    "C3 with time reversal": multiplicities(average(rand, cyclic(3), True)[hh]),
}
assert list(pattern.values()) == [[2, 2], [1] * 4, [2, 1, 1], [1] * 4, [2, 2]]
assert multiplicities(average(rand, c3v)) == [2, 2, 2, 1, 1]

def character_product(group, set1, set2):
    chi = [[np.trace(g[np.ix_(s, s)]) for g in group] for s in (set1, set2)]
    return np.mean(np.conj(chi[0]) * np.array(chi[1])).real

products = [character_product(g, BRIGHT, s) for g in (c3v, c2v)
            for s in (BRIGHT, DARK)]
assert np.allclose(products, [1, 1, 2, 0], atol=1e-10)

# ---------- dipole-active triplet of the pair, Cartesian components ----------
j_squared = sum(a @ a for a in total)
triplet = (6 * np.eye(8) - j_squared) / 4          # projector on total spin 1
lower = total[0] - 1j * total[1]
v_plus = triplet[:, BRIGHT[0]] / np.linalg.norm(triplet[:, BRIGHT[0]])
v_zero = lower @ v_plus / np.sqrt(2)
v_minus = lower @ v_zero / np.sqrt(2)
cart = np.array([(v_minus - v_plus) / np.sqrt(2),
                 1j * (v_minus + v_plus) / np.sqrt(2), v_zero])
assert np.allclose(total[2] @ cart[0], 1j * cart[1])

# Independent check of dipole weights from explicit p-like Bloch functions.
orb, sp = spin(1), spin(0.5)
low_v = (np.kron(orb[0] - 1j * orb[1], np.eye(2))
         + np.kron(np.eye(3), sp[0] - 1j * sp[1]))
heavy_v = np.eye(6)[0]
light_v = low_v @ heavy_v / np.sqrt(3)
w_heavy = np.sum(np.abs(heavy_v.reshape(3, 2))**2, axis=1)
w_light = np.sum(np.abs(light_v.reshape(3, 2))**2, axis=1)
weight = 4 / 3 * np.abs(cart)**2                   # in units of r_cv^2
assert np.isclose(weight[:2, 4].sum(), w_heavy[0] + w_heavy[2])
assert np.isclose(weight[:2, 1].sum(), w_light[0] + w_light[2])
assert np.isclose(weight[2, 5], w_light[1])

# ---------- parameters: rough, InGaAs/GaAs regime except for the small D ----------
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # eV nm
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18        # eV nm^2
HBARC = sc.hbar * sc.c / sc.e * 1e9                # eV nm
eps, r_cv, photon = 12.5, 0.6, 1.3
split_hl, short, cubic = 0.030, 1.0e-4, 5.0e-6
height = 1.0                                       # vertical rms of F
gauss_w, vertex = 2.6, 2.0                         # triangular dot
long_w, short_w, round_w = 3.15, 2.85, 3.0         # C2v dots
mix = 1.0e-3                                       # B of the round C2v dot
m_el, m_ho = 0.05, 0.10
shift_el, shift_ho, indium, lattice = 0.7, 0.4, 0.5, 0.59
temperature = 4.0

angles = 2 * np.pi * np.arange(3) / 3
tri = vertex * np.column_stack([np.cos(angles), np.sin(angles)])
one = np.zeros((1, 2))

# ---------- long-range exchange and Coulomb energy in real space ----------
nodes, wts = np.polynomial.legendre.leggauss(300)
tt, wt = (nodes + 1) / 2, wts / 2
u = tt / (1 - tt) / 3.0
du = wt / (1 - tt)**2 / 3.0

def real_space(centres, wx, wy):
    """Tensor J_ij and electron-hole Coulomb energy for equal envelopes."""
    var = 2 * np.array([wx, wy, height])**2
    c = u[:, None]**2 / (1 + 2 * u[:, None]**2 * var)
    norm = np.prod(1 + 2 * u[:, None]**2 * var, axis=1)**-0.5
    tensor, coulomb = np.zeros((3, 3)), 0.0
    for p in centres:
        for q in centres:
            x = np.append(p - q, 0.0)
            g = 2 / np.sqrt(np.pi) * du * norm * np.exp(-c @ x**2)
            tensor += 2 * np.diag(g @ c)
            tensor -= 4 * np.einsum("u,ui,uj->ij", g, c * x, c * x)
            coulomb += g.sum()
    scale = COUL / eps / len(centres)**2
    return tensor * scale * r_cv**2, coulomb * scale

def wave_vector(centres, wx, wy):
    """In-plane part of J_ij from the Fourier transform of F."""
    q, wq = (nodes + 1) * 2.0, wts * 2.0
    phi = 2 * np.pi * (np.arange(64) + 0.3) / 64
    n = np.array([np.cos(phi), np.sin(phi)])
    k = q[:, None, None] * n.T[None]
    f = np.exp(-1j * k @ centres.T).mean(axis=2)
    f2 = np.abs(f)**2 * np.exp(-(wx * k[..., 0])**2 - (wy * k[..., 1])**2)
    radial = wq * q**2 * erfcx(q * height)
    t = np.einsum("q,qp,ip,jp->ij", radial, f2, n, n) / 64
    return t * COUL / eps * r_cv**2

j_tri, e_coul = real_space(tri, gauss_w, gauss_w)
j_long = real_space(one, long_w, short_w)[0]
j_round = real_space(one, round_w, round_w)[0]
for tens, args in ((j_tri, (tri, gauss_w, gauss_w)),
                   (j_long, (one, long_w, short_w))):
    assert np.allclose(tens[:2, :2], wave_vector(*args), rtol=1e-7, atol=1e-12)
contact = 1 / (8 * np.pi**1.5 * long_w * short_w * height)
assert np.isclose(np.trace(j_long),
                  4 * np.pi * COUL / eps * r_cv**2 * contact, rtol=1e-7)
assert abs(j_tri[0, 0] - j_tri[1, 1]) < 1e-12 and abs(j_tri[0, 1]) < 1e-12
assert abs(j_long[0, 0] - j_long[1, 1]) > 1e-6

# ---------- all eight pair states ----------
# Rows: growth-frame axes x, y, z written in cubic crystal coordinates.
f111 = np.array([[1, 1, -2], [-1, 1, 0], [1, 1, 1]], float)
f001 = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, 1]], float)
f111 /= np.linalg.norm(f111, axis=1)[:, None]
f001 /= np.linalg.norm(f001, axis=1)[:, None]

def exciton(tensor, frame, b=0.0, B=0.0):
    """Four heavy-hole levels and their x, y, z strengths (units r_cv^2)."""
    h = -split_hl / 2 * (j_h[2] @ j_h[2] - 1.25 * np.eye(8))
    h = h + B / np.sqrt(3) * (j_h[0] @ j_h[0] - j_h[1] @ j_h[1])
    h = h + short * triplet
    h = h + 4 / 3 * np.einsum("ij,ia,jb->ab", tensor, cart, cart.conj())
    for axis in frame.T:
        s_c = np.tensordot(axis, s_e, 1)
        j_c = np.tensordot(axis, j_h, 1)
        h = h + b * s_c @ j_c @ j_c @ j_c
    e, v = np.linalg.eigh(h)
    return e[:4], 4 / 3 * np.abs(cart.conj() @ v[:, :4])**2

def signed_split(tensor, B, b=0.0):
    e, f = exciton(tensor, f001, b, B)
    return e[np.argmax(f[0])] - e[np.argmax(f[1])]

def formula(tensor, B):
    t = B / (np.sqrt(3) * split_hl)
    jx, jy = tensor[0, 0] + 0.75 * short, tensor[1, 1] + 0.75 * short
    return jx * (1 + t)**2 - jy * (1 - t)**2

# (111), C3v: both pairs degenerate, dark pair gains in-plane strength.
e3, f3 = exciton(j_tri, f111, cubic)
assert e3[3] - e3[2] < 1e-12 and e3[1] - e3[0] < 1e-12
borrowed = f3[:2, :2].sum() / f3[:2, 2:].sum()
assert borrowed > 1e-6
# (001), D2d: bright pair degenerate, dark pair split by about 3b/2.
e4, f4 = exciton(j_round, f001, cubic)
assert e4[3] - e4[2] < 1e-12 and f4[:2, :2].sum() < 1e-12
assert np.isclose(e4[1] - e4[0], 1.5 * cubic, rtol=0.05)
# C2v: one dark state becomes z-polarized, none gains in-plane strength.
e2, f2 = exciton(j_round, f001, cubic, mix)
assert f2[:2, :2].sum() < 1e-12
assert f2[2, :2].max() > 1e-4 and f2[2, :2].min() < 1e-12

# Leading-order formula: omitted terms are of relative size exchange/split_hl,
# about one or two per cent here, hence the five per cent tolerance.
s_shape, s_mix = signed_split(j_long, 0.0), signed_split(j_round, mix)
s_both = signed_split(j_long, mix)
assert np.isclose(s_shape, formula(j_long, 0.0), rtol=0.05)
assert np.isclose(s_mix, formula(j_round, mix), rtol=0.05)
b_zero = brentq(lambda B: signed_split(j_long, B), 0.0, 6e-3, xtol=1e-12)
b_formula = brentq(lambda B: formula(j_long, B), 0.0, 6e-3, xtol=1e-12)
assert np.isclose(b_zero, b_formula, rtol=0.05)
assert abs(signed_split(j_long, b_zero)) < 1e-10
cubic_change = signed_split(j_round, mix, cubic) - s_mix

# ---------- sizes of neglected effects ----------
stretch = 0.01
tri_s = tri * np.array([1 + stretch, 1 - stretch])
j_s = real_space(tri_s, gauss_w * (1 + stretch), gauss_w * (1 - stretch))[0]
e_s = exciton(j_s, f111, cubic)[0]
s_stretch = e_s[3] - e_s[2]
assert s_stretch > 1e-7

width = np.sqrt(gauss_w**2 + np.mean(tri[:, 0]**2))
grid = np.linspace(-8 * width, 8 * width, 321)
X, Y = np.meshgrid(grid, grid, indexing="ij")
area = (grid[1] - grid[0])**2

def amplitude(wx, wy):
    return np.exp(-X**2 / (4 * wx**2) - Y**2 / (4 * wy**2)) / np.sqrt(
        2 * np.pi * wx * wy)

ground = amplitude(width, width)
d_state = ground * (X**2 - Y**2) / (2 * width**2)
overlap = np.sum(d_state * amplitude(width * (1 + stretch),
                                     width * (1 - stretch))) * area
assert np.isclose(np.sum(d_state**2) * area, 1, rtol=1e-6)
assert np.isclose(overlap, stretch, rtol=0.01)     # d admixture = stretch
vertical = 1 / (2 * np.sqrt(np.pi) * height)
spread = np.sqrt(indium * (1 - indium) * lattice**3 / 4 * vertical
                 * np.sum((ground * d_state)**2) * area)
level_el = HBAR2_M / (2 * m_el * width**2)
level_ho = HBAR2_M / (2 * m_ho * width**2)
alloy_stretch = (shift_el * spread / (2 * level_el)
                 + shift_ho * spread / (2 * level_ho)) / 2
s_alloy = np.sqrt(2) * alloy_stretch / stretch * s_stretch
k_light = np.sqrt(eps) * photon / HBARC
gamma = 4 / 3 * np.sqrt(eps) * COUL * r_cv**2 * (photon / HBARC)**3
thermal = sc.k * temperature / sc.e

# ---------- output ----------
def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

for name, counts in pattern.items():
    print(f"multiplicities {name}: {counts}")
print("|H(+1,-1)| for n=1..6 (random units):", *[f"{c:.3f}" for c in coupling])
print("character products C3v bright-bright, bright-dark:",
      *[f"{abs(p):.0f}" for p in products[:2]])
print("character products C2v bright-bright, bright-dark:",
      *[f"{abs(p):.0f}" for p in products[2:]])
show("dielectric constant", eps, digits=1)
show("dipole length r_cv", r_cv, "nm", 2)
show("photon energy", photon, "eV", 2)
show("heavy-light splitting D", split_hl * 1e3, "meV", 1)
show("short-range exchange S", short * 1e6, "ueV", 1)
show("cubic exchange b", cubic * 1e6, "ueV", 1)
show("vertical rms width", height, "nm", 2)
show("triangle: Gaussian width", gauss_w, "nm", 2)
show("triangle: centre-to-vertex", vertex, "nm", 2)
show("triangle: in-plane rms width", width, "nm", 2)
show("triangle J_xx", j_tri[0, 0] * 1e6, "ueV")
show("triangle J_yy", j_tri[1, 1] * 1e6, "ueV")
show("C3v bright splitting", (e3[3] - e3[2]) * 1e6, "ueV", 6)
show("C3v dark splitting", (e3[1] - e3[0]) * 1e6, "ueV", 6)
show("C3v bright-dark gap", (e3[2] - e3[1]) * 1e6, "ueV", 1)
show("C3v dark/bright in-plane strength", borrowed * 1e6, "ppm", 1)
show("D2d bright splitting", (e4[3] - e4[2]) * 1e6, "ueV", 6)
show("D2d dark splitting", (e4[1] - e4[0]) * 1e6, "ueV", 2)
print(f"stretched C2v dot rms widths x, y: {long_w:.2f}, {short_w:.2f} nm")
show("stretched J_xx", j_long[0, 0] * 1e6, "ueV", 2)
show("stretched J_yy", j_long[1, 1] * 1e6, "ueV", 2)
show("stretched, B=0: E_x-E_y", s_shape * 1e6, "ueV", 2)
show("  same from formula", formula(j_long, 0.0) * 1e6, "ueV", 2)
show("round C2v dot rms width", round_w, "nm", 2)
show("round J_xx=J_yy", j_round[0, 0] * 1e6, "ueV", 2)
show("hole coupling B", mix * 1e3, "meV", 2)
show("round with B: E_x-E_y", s_mix * 1e6, "ueV", 2)
show("  same from formula", formula(j_round, mix) * 1e6, "ueV", 2)
show("  change if b is included", cubic_change * 1e6, "ueV", 2)
show("  z strength of one dark state (r_cv^2)", f2[2, :2].max(), digits=5)
show("stretched with B: E_x-E_y", s_both * 1e6, "ueV", 2)
show("B that cancels the stretched splitting", b_zero * 1e3, "meV")
show("  same from formula", b_formula * 1e3, "meV")
show("triangle stretched +1%/-1%: splitting", s_stretch * 1e6, "ueV", 2)
print(f"masses e, h: {m_el:.2f}, {m_ho:.2f} m_e; indium fraction {indium:.2f}")
print(f"band shifts e, h: {shift_el:.1f}, {shift_ho:.1f} eV; "
      f"lattice constant {lattice:.2f} nm")
show("alloy-induced rms stretch", alloy_stretch * 100, "%", 2)
show("alloy-induced rms splitting", s_alloy * 1e6, "ueV", 2)
show("radiative width", gamma * 1e6, "ueV", 2)
show("electron level spacing", level_el * 1e3, "meV", 1)
show("hole level spacing", level_ho * 1e3, "meV", 1)
show("electron-hole Coulomb energy", e_coul * 1e3, "meV", 1)
show(f"thermal energy at {temperature:.0f} K", thermal * 1e3, "meV")
show("(light wave number * rms width)^2", (k_light * width)**2, digits=4)
print("all good")
```

It prints:

```
multiplicities C3v: [2, 2]
multiplicities C2v with time reversal: [1, 1, 1, 1]
multiplicities D2d: [2, 1, 1]
multiplicities C3, no time reversal: [1, 1, 1, 1]
multiplicities C3 with time reversal: [2, 2]
|H(+1,-1)| for n=1..6 (random units): 1.377 1.377 0.000 0.000 0.000 0.000
character products C3v bright-bright, bright-dark: 1 1
character products C2v bright-bright, bright-dark: 2 0
dielectric constant: 12.5
dipole length r_cv: 0.60 nm
photon energy: 1.30 eV
heavy-light splitting D: 30.0 meV
short-range exchange S: 100.0 ueV
cubic exchange b: 5.0 ueV
vertical rms width: 1.00 nm
triangle: Gaussian width: 2.60 nm
triangle: centre-to-vertex: 2.00 nm
triangle: in-plane rms width: 2.96 nm
triangle J_xx: 240.516 ueV
triangle J_yy: 240.516 ueV
C3v bright splitting: 0.000000 ueV
C3v dark splitting: 0.000000 ueV
C3v bright-dark gap: 300.2 ueV
C3v dark/bright in-plane strength: 34.7 ppm
D2d bright splitting: 0.000000 ueV
D2d dark splitting: 7.50 ueV
stretched C2v dot rms widths x, y: 3.15, 2.85 nm
stretched J_xx: 222.02 ueV
stretched J_yy: 254.00 ueV
stretched, B=0: E_x-E_y: -31.76 ueV
  same from formula: -31.98 ueV
round C2v dot rms width: 3.00 nm
round J_xx=J_yy: 236.97 ueV
hole coupling B: 1.00 meV
round with B: E_x-E_y: 24.13 ueV
  same from formula: 24.02 ueV
  change if b is included: -1.02 ueV
  z strength of one dark state (r_cv^2): 0.00137
stretched with B: E_x-E_y: -7.53 ueV
B that cancels the stretched splitting: 1.312 meV
  same from formula: 1.328 meV
triangle stretched +1%/-1%: splitting: 6.43 ueV
masses e, h: 0.05, 0.10 m_e; indium fraction 0.50
band shifts e, h: 0.7, 0.4 eV; lattice constant 0.59 nm
alloy-induced rms stretch: 1.24 %
alloy-induced rms splitting: 11.23 ueV
radiative width: 0.70 ueV
electron level spacing: 87.0 meV
hole level spacing: 43.5 meV
electron-hole Coulomb energy: 28.5 meV
thermal energy at 4 K: 0.345 meV
(light wave number * rms width)^2: 0.0048
all good
```
